Ground-state confinement in circular, square and triangular nanowires of equal area

**Problem**

Three long, straight semiconductor wires have cross-sections of the same area A: a circle, a square and an equilateral triangle. An electron of isotropic effective mass m moves freely inside each wire and cannot leave it. The potential is flat inside and infinite outside, and the band is parabolic.

(a) Estimate the lowest confinement energy from the size of the wire alone.

(b) Find the energy exactly for each shape. Which wire has the lowest value, and can the order be proved without numerical tables?

(c) Evaluate the energies for A = 25 nm² and m = 0.20 electron masses, a rough value for In2O3. This material suits the question because its conduction-band minimum is nearly isotropic. Does the order survive when the walls are not infinitely high?

The algebra uses atomic units (ħ = 1, electron mass = 1, elementary charge = 1), with m in electron masses. For numbers, the factor 1/(2m) becomes ħ²/(2m) = 0.1905 eV nm².

**First estimate by scaling**

Let z run along the wire. The wavefunction Ψ = ψ(x,y) exp(ikz) separates the motion, and the energy is

E_total = λ/(2m) + k²/(2m), with −∇²ψ = λψ and ψ = 0 on the wall.

Here ∇² acts on x and y only. The confinement energy is the subband edge at k = 0, E = λ/(2m), with λ the lowest eigenvalue. If all lengths are multiplied by s, two derivatives bring a factor 1/s², while the area grows by s². The product λA therefore depends on shape alone:

E = C/(2mA).

To estimate C, note that a wave which must vanish at both ends of a width w has a wavenumber of about π/w. Two confined directions give λ ≈ 2π²/w². What should be used for w?

One choice is w = √A. All three wires then have C ≈ 2π² and

E ≈ 0.1905 × 19.74/25 ≈ 0.150 eV.

This fixes the size of the answer but cannot rank the shapes.

Another choice is the width of the largest circle that fits inside, w = 2ρ, where ρ is the distance from the centre to each wall. Then λ ≈ π²/(2ρ²). For the given area, ρ is 2.821 nm (circle), 2.500 nm (square) and 2.193 nm (triangle), so

circle: E ≈ 0.1905 × π²/(2 × 2.821²) ≈ 0.118 eV
square: E ≈ 0.1905 × π²/(2 × 2.500²) ≈ 0.150 eV
triangle: E ≈ 0.1905 × π²/(2 × 2.193²) ≈ 0.195 eV.

This estimate suggests an order, but relative to the first choice of w it is 21 % lower for the circle and 30 % higher for the triangle. An exact solution has to decide.

**Exact solution**

*How to recognise the ground state.* Suppose that φ solves −∇²φ = λφ, vanishes on the wall and is positive everywhere inside. Then no other state lies lower. To see this, take any real function ψ that vanishes near the wall, and write ψ = φf. Since ∇ψ = f∇φ + φ∇f,

|∇ψ|² = f²|∇φ|² + 2φf ∇φ·∇f + φ²|∇f|².

The first two terms are ∇φ·∇(φf²), because ∇(φf²) = f²∇φ + 2φf∇f. Integrating them by parts gives no wall term, as f vanishes there, and leaves

∫∇φ·∇(φf²) = −∫φf²∇²φ = λ∫φ²f² = λ∫ψ².

Hence

∫|∇ψ|² = λ∫ψ² + ∫φ²|∇f|² ≥ λ∫ψ².  (1)

A function that vanishes only at the wall itself is a limit of functions that vanish near it, so the inequality holds for it too. If ψ is another eigenfunction, with eigenvalue λ′, integration by parts gives ∫|∇ψ|² = λ′∫ψ², and (1) says λ′ ≥ λ. It is therefore enough to find one positive solution for each shape.

*Square.* For side a, with the origin at a corner, take

φ = sin(πx/a) sin(πy/a).

It vanishes on all four walls and is positive inside. Each second derivative gives −π²/a², so λ = 2π²/a². With A = a²,

C_square = 2π² = 19.739.

*Circle.* For radius R, look for a solution that depends on r alone. With x = √λ r, the equation is

φ″ + φ′/x + φ = 0.

Insert φ = Σ a_k x^(2k) with a_0 = 1. The first two terms turn x^(2k) into [2k(2k−1) + 2k] x^(2k−2) = 4k² x^(2k−2). Matching powers gives 4k² a_k = −a_(k−1), and so

φ = Σ (−x²/4)^k/(k!)² = 1 − x²/4 + x⁴/64 − …

This is the Bessel function J0(x). For 0 < x ≤ 2 the terms alternate in sign and shrink, with the first two adding to 1 − x²/4 ≥ 0 and the next pairs adding positive amounts, so φ > 0. At x² = 8 the first three terms are 1 − 2 + 1 = 0, and the rest, −2/9 + 1/36 − …, is negative. The first zero j thus lies between 2 and √8; numerically j = 2.4048. Placing this zero on the wall, √λ R = j, keeps φ positive inside. With A = πR²,

λ = j²/R² and C_circle = πj² = 18.168.

*Triangle.* Let h be the height, a the side, and d1, d2, d3 the distances of an interior point from the three sides. Joining the point to the corners cuts the triangle into three smaller ones, whose areas must add up:

½a(d1 + d2 + d3) = ½ah, so d1 + d2 + d3 = h.

Take the sum of three standing waves

φ = sin(2πd1/h) + sin(2πd2/h) + sin(2πd3/h).

Each d_i is a linear function of position with a gradient of length one. Every term therefore obeys −∇²φ = λφ with λ = (2π/h)², and so does the sum.

To check the wall condition, set α_i = πd_i/h, so that α1 + α2 + α3 = π. Then sin(α1 + α2) = sin α3 and cos α3 = −cos(α1 + α2), and

sin 2α1 + sin 2α2 = 2 sin(α1 + α2) cos(α1 − α2) = 2 sin α3 cos(α1 − α2),
sin 2α3 = 2 sin α3 cos α3 = −2 sin α3 cos(α1 + α2).

Adding the two lines, and using cos(α1 − α2) − cos(α1 + α2) = 2 sin α1 sin α2, gives

φ = 4 sin(πd1/h) sin(πd2/h) sin(πd3/h).

The product vanishes whenever one distance is zero, that is, on each wall. Inside, every d_i lies between 0 and h, so φ is positive and is the ground state. Since a = 2h/√3, the area is A = ah/2 = h²/√3. Thus h² = √3 A and

C_triangle = 4π²/√3 = 22.793.

A separate variational calculation, using polynomials up to degree nine multiplied by a factor that vanishes on the walls, gives 18.16841, 19.73921 and 22.79288 for the three constants. These agree with the formulas to all digits shown.

*The order without tables.* Inequality (1) also bounds the circle's eigenvalue from above: any trial function that vanishes on the wall has ∫|∇ψ|²/∫ψ² ≥ λ. Take ψ = 1 − r²/R². Its slope is −2r/R², so

∫|∇ψ|² = ∫₀ᴿ (4r²/R⁴) 2πr dr = (8π/R⁴)(R⁴/4) = 2π.

With t = r²/R² and r dr = R² dt/2,

∫ψ² = πR² ∫₀¹ (1 − t)² dt = πR²/3.

The ratio is 6/R² = 6π/A. Hence C_circle ≤ 6π, and 6π < 2π² because π > 3. Also 2π² < 4π²/√3 because √3 < 2. Together,

C_circle < C_square < C_triangle.

At equal area and mass the circle has the lowest energy of the three. The proof concerns these shapes and makes no claim about others. The trial value 6π = 18.85 is about 4 % above the true constant, which is close enough to separate the circle from the square.

**Comparison of the two**

For A = 25 nm² the exact hard-wall energies are

circle, diameter 5.64 nm (56.4 Å): E = 0.1905 × 18.168/25 = 0.1384 eV
square, side 5.00 nm (50.0 Å): E = 0.1905 × 19.739/25 = 0.1504 eV
triangle, side 7.60 nm (76.0 Å): E = 0.1905 × 22.793/25 = 0.1737 eV.

The area estimate, 0.150 eV, is exact for the square, 9 % too high for the circle and 13 % too low for the triangle, relative to the exact values. The inscribed-width estimate finds the right order but exaggerates the differences: 0.118 eV is 15 % too low for the circle, and 0.195 eV is 12 % too high for the triangle. The exact energies of these two shapes lie between the estimates.

For the circle the low value has a clear reason. The estimate with w = 2ρ is the energy of the square drawn around the circle. Any wavefunction allowed in the circle can be continued by zero into that square, where it serves as a trial function. The larger region therefore cannot have the higher ground state.

The wavefunctions also show how corners are used. Near a smooth wall φ falls linearly with distance. Towards a corner of the square, two sine factors vanish and φ falls as the square of the distance. At a corner of the triangle the third factor vanishes too, since d3 → h, and φ falls as the cube. Corners count fully in the area but hold little of the electron. This is consistent with the order found, though the proof above does not rest on it.

*How much area is the shape worth?* Because E is proportional to 1/A, the square would need 8.65 % more area, and the triangle 25.45 % more, to match the circle. For the square this means a side of 5.00 × √1.0865 ≈ 5.21 nm. A change of about 0.2 nm in width cancels the advantage of the round shape.

*Equal width instead of equal area.* If ρ is held fixed, the result is reversed. The square has λ = π²/(2ρ²) = 4.93/ρ², since a = 2ρ. The triangle has h = 3ρ, because all three distances equal ρ at the centre, and so λ = 4π²/(9ρ²) = 4.39/ρ². The circle has λ = j²/ρ² = 5.78/ρ² and is now the highest. A circular wire of diameter 5.00 nm has E = 0.1384 × (5.642/5.000)² ≈ 0.176 eV, against 0.150 eV for the square of the same width. The statement "round wires confine least" therefore needs the condition of equal area.

*From wire to sheet.* For a rectangle of width W and thickness T, the product of sines gives λ = π²(1/W² + 1/T²). With p = W/T and A = WT, we have 1/W² = 1/(pA) and 1/T² = p/A, so

C = π²(p + 1/p).

This is smallest at p = 1. A sheet of 10 nm by 2.5 nm also has an area of 25 nm², but p = 4 and E = 0.1504 × 4.25/2 ≈ 0.320 eV. Flattening the wire at constant area matters far more here than rounding its corners. For p ≫ 1 the energy tends to π²/(2mT²), set by the thickness alone.

**Walls of finite height**

Let the barrier have height V and, at first, the same mass m. Near a flat wall, the inside wave can be written as sin[k(D + s)], where s is the distance from the wall into the wire and D is the distance beyond the wall at which the continued wave would vanish. Outside, the wave decays as exp(−κ|s|). Matching slope over value at s = 0 gives

k cot(kD) = κ, with k² = 2mE and κ² = 2m(V − E).

Hence tan(kD) = k/κ and sin(kD) = k/√(k² + κ²) = k/√(2mV). For E ≪ V the sine may be replaced by its argument, and

D ≈ δ = 1/√(2mV).

The electron behaves approximately as if every wall had moved outward by δ. In all three shapes the walls lie at one distance ρ from the centre, so the moved walls form the same shape enlarged by 1 + δ/ρ. This gives

E_finite ≈ E/(1 + δ/ρ)².

The estimate neglects wall curvature and the details of the corners. It requires δ ≪ ρ.

For V = 2.5 eV, a rough value for an alumina-like barrier, δ = √(0.1905/2.5) = 0.276 nm. For the circle, E_finite ≈ 0.1384/(1 + 0.276/2.821)² ≈ 0.115 eV. The same formula gives 0.122 eV for the square and 0.137 eV for the triangle. A two-dimensional numerical solution with the finite barrier, on a grid of 0.1 nm, gives 0.115, 0.122 and 0.137 eV as well. Refining the grid lowers the triangle's value by up to about 0.001 eV, so its last digit is uncertain.

The order survives, but the differences shrink. Hard walls put the square 0.012 eV and the triangle 0.035 eV above the circle; the finite barrier leaves 0.007 and 0.022 eV. Two things contribute. All energies fall, and the circle's reduction factor of 0.83 applied to all three shapes would already leave 0.010 and 0.029 eV. The rest comes from the shapes: at equal area the square and the triangle have smaller ρ, so the same δ enlarges them by a larger fraction, the triangle most. Leakage lowers the circle by 0.024 eV, twice its hard-wall advantage over the square. Doubling the barrier mass lowers the circle's energy further, to 0.106 eV.

**The real case**

The mass, barrier height and other material values here are rough. A cross-section of 25 nm² is in the range of interest for scaled transistors, but real channels need not be regular: an In2O3 channel can also be a deposited thin film, for which the sheet formula is the closer guide. Replacing the infinite walls by the finite barrier lowers the energies of the three wires by 17 to 21 % of their hard-wall values. Thin sheets are affected more: for the sheet of 10 nm by 2.5 nm, the same barrier lowers the energy from 0.320 to about 0.218 eV, or by 32 %. Other effects have a size comparable with the difference between circle and square, or larger, although any part common to both shapes cancels in that difference:

- Non-parabolicity: in the simple model E(1 + αE) = E_parabolic, with α roughly 0.5 per eV, the hard-wall values become about 0.130, 0.141 and 0.161 eV. The left side increases with E, so this correction cannot change their order.
- Charge in the wire: at 10⁶ electrons per cm, spread uniformly in the circular wire, Gauss's law gives a field 2nr/(εR²), where n is the line density and ε the relative permittivity. Integrating from axis to wall gives n/ε, which is 0.016 eV for ε = 9. Electrons in the lowest subband gather near the axis, however, and their hard-wall density gives a drop of 0.032 eV. Both values exceed the energy difference between circle and square. In the square wire the corresponding drop is 0.029 eV to the middle of a wall, so most of the effect is common to both shapes. With hard-wall densities and the same distant round gate, the mean potential energy of an electron is only about 0.001 eV lower in the circle than in the square.
- Gate image charge: with 5 nm of oxide of the same permittivity, the image energy of an electron on the axis is at most about 0.010 eV in size. This bound replaces the cylindrical gate by a grounded sphere that fits inside it and screens more strongly.

Temperature sets the scale on which the difference matters. At 300 K, kT = 0.026 eV. At low density, and with the Fermi level and electrostatics held fixed, the electron density in the lowest subband varies as exp(−E/kT). The finite-barrier difference of about 0.007 eV then gives the circle exp(0.007/0.026) ≈ 1.3 times the density of the square. For a parabolic band the next two levels together hold about 0.2 % of the population of the lowest. With α = 0.5 per eV this rises to about 0.7 % in the circular wire. One subband suffices for this comparison in either case.

At 10⁶ electrons per cm in the circular wire, this low-density law is only approximate. The states at the subband edge are then about 41 % filled at 300 K, and Fermi–Dirac statistics lower the ratio to about 1.2. Two spins and both directions of motion give n = 2k_F/π, so k_F = πn/2, and the Fermi energy at zero temperature is 0.1905 × (π × 0.1/2)² ≈ 0.005 eV above the subband edge, with n = 0.1 per nm. This is well below kT at 300 K, so the electrons spread over a wider range of energies than at zero temperature.

Values computed for the example and the checks

```
mass (rough, In2O3) = 0.20 electron masses
area = 25.0 nm^2
first zero of J0 = 2.404826
trial-function bound on lambda*A, circle = 18.8496
hbar^2/(2m) = 0.19050 eV nm^2
circle: lambda*A formula = 18.16841, Ritz = 18.16841
circle: diameter = 5.642 nm = 56.42 angstrom
circle: centre-to-wall distance = 2.821 nm
circle: hard-wall energy = 0.1384 eV
circle: energy / circle energy = 1.0000
square: lambda*A formula = 19.73921, Ritz = 19.73921
square: side = 5.000 nm = 50.00 angstrom
square: centre-to-wall distance = 2.500 nm
square: hard-wall energy = 0.1504 eV
square: energy / circle energy = 1.0865
triangle: lambda*A formula = 22.79288, Ritz = 22.79288
triangle: side = 7.598 nm = 75.98 angstrom
triangle: centre-to-wall distance = 2.193 nm
triangle: hard-wall energy = 0.1737 eV
triangle: energy / circle energy = 1.2545
square minus circle, hard wall = 0.0120 eV
square: extra area to match circle = 8.65 %
triangle minus circle, hard wall = 0.0352 eV
triangle: extra area to match circle = 25.45 %
barrier height (rough) = 2.5 eV
wall displacement delta = 0.276 nm
circle: finite-barrier energy = 0.1148 eV
circle: moved-wall estimate = 0.1149 eV
circle: leakage shift = -0.0236 eV
square: finite-barrier energy = 0.1222 eV
square: moved-wall estimate = 0.1220 eV
square: leakage shift = -0.0282 eV
triangle: finite-barrier energy = 0.1372 eV
triangle: moved-wall estimate = 0.1370 eV
triangle: leakage shift = -0.0365 eV
square minus circle, finite barrier = 0.0074 eV
triangle minus circle, finite barrier = 0.0223 eV
circle, matching conditions = 0.1147 eV
circle, barrier mass doubled = 0.1061 eV
non-parabolicity alpha (rough) = 0.5 1/eV
circle: non-parabolic hard-wall energy = 0.1300 eV
square: non-parabolic hard-wall energy = 0.1405 eV
triangle: non-parabolic hard-wall energy = 0.1608 eV
kT at 300 K = 0.0259 eV
circle: next two levels / lowest, population = 2.2e-03
square: next two levels / lowest, population = 1.7e-03
triangle: next two levels / lowest, population = 1.8e-03
electron line density = 1.0e+06 1/cm
Fermi energy above subband edge at 0 K = 0.0047 eV
relative permittivity (rough) = 9.0; oxide = 5.0 nm
axis-to-wall drop from wire charge = 0.0160 eV
upper bound on gate image energy = 0.0102 eV
```
